# Why graphene's gauge strain coupling escapes screening, and what resistivity shows: a program that tests the result

```python
"""Strain couplings of two-valley Dirac carriers: screening and resistivity.
Result under test: a shear (gauge) coupling g induces no net charge and stays
unscreened; a dilation (scalar) coupling D is divided by 1 + 4 alpha kF/q.
For a rigidly shifted Fermi line rho = pi C^2 T I/(v^2 M s^2), C = g or D,
I = (4/pi) int_0^(pi/2) du x^2 F(x) J(x T_BG/T), x = sin u,
F = 1 (gauge) or (1-x^2) (x/(x+2 alpha))^2 (scalar), J(z) = (z/2/sinh(z/2))^2.
This is an upper bound, exact at high and low T; in between the inelastic
kinetic equation is solved, and the tabulated resistivities come from it.
v: carrier speed, s: sound speed, M: mass per area, T: temperature (energy),
kF = sqrt(pi n), T_BG = 2 s kF, alpha = 1/(kappa v). Hartree atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

speed, sound, mass_density, kappa = 0.5, 0.01, 2000.0, 2.0
g_gauge, d_scalar = 0.1, 0.2
alpha = 1 / (kappa * speed)
ohm = const.hbar / const.e**2
kelvin = const.physical_constants["Hartree energy"][0] / const.k

# ---------- honeycomb lattice: bond length 1, hopping 1, Dirac speed 1.5 -----
r3 = np.sqrt(3.0)
bonds = np.array([[0, 1], [-r3 / 2, -0.5], [r3 / 2, -0.5]])
K_POINT = np.array([4 * np.pi / (3 * r3), 0.0])


def bond_sum(p, weights):
    return sum(w * np.exp(1j * (p @ b)) for w, b in zip(weights, bonds))


def strain_weights(strain):
    """Hopping changes, scaled so that a unit shear gives unit gauge coupling."""
    return [4 / 3 * (b @ strain @ b) for b in bonds]


def lower_component(p):
    h = -bond_sum(p, [1, 1, 1])
    return np.abs(h), np.conj(h) / np.abs(h)


# Scattering elements of longitudinal and transverse waves near K
worst_element = 0.0
for ang1, ang2 in [(0.3, 1.1), (0.9, 3.2), (2.0, 4.4)]:
    k1 = 1e-4 * np.array([np.cos(ang1), np.sin(ang1)])
    k2 = 1e-4 * np.array([np.cos(ang2), np.sin(ang2)])
    qhat = (k2 - k1) / np.linalg.norm(k2 - k1)
    that = np.array([-qhat[1], qhat[0]])
    phi_q = np.arctan2(qhat[1], qhat[0])
    b1, b2 = lower_component(K_POINT + k1)[1], lower_component(K_POINT + k2)[1]
    for pol, expected in [(qhat, np.sin(3 * phi_q)**2),
                          (that, np.cos(3 * phi_q)**2)]:
        strain = (np.outer(qhat, pol) + np.outer(pol, qhat)) / 2
        w = bond_sum(K_POINT + (k1 + k2) / 2, strain_weights(strain))
        element = 0.5 * (w * b1 + np.conj(w) * np.conj(b2))
        worst_element = max(worst_element, abs(abs(element)**2 - expected))
assert worst_element < 2e-3

# Charge response of the whole Brillouin zone, split into the two valleys
NGRID = 480
i1, i2 = np.meshgrid((np.arange(NGRID) + 0.37) / NGRID,
                     (np.arange(NGRID) + 0.21) / NGRID, indexing="ij")
recip1 = 2 * np.pi * np.array([1 / r3, 1 / 3])
recip2 = np.array([0, 4 * np.pi / 3])
zone = i1.reshape(-1, 1) * recip1 + i2.reshape(-1, 1) * recip2
cell_vectors = [bonds[2] - bonds[1], bonds[0] - bonds[2], bonds[1] - bonds[0]]
in_valley_k = sum(np.sin(zone @ a) for a in cell_vectors) < 0


def lattice_response(q, mu, temp, omega, strain=None):
    """Charge response at imaginary frequency omega; returns both valleys."""
    e1, b1 = lower_component(zone - q / 2)
    e2, b2 = lower_component(zone + q / 2)
    if strain is not None:
        w = bond_sum(zone, strain_weights(strain))
    total = np.zeros(len(zone), complex)
    for s1 in (1, -1):
        for s2 in (1, -1):
            ea, eb = s1 * e1, s2 * e2
            overlap = 0.5 * (1 + s1 * s2 * np.conj(b1) * b2)
            if strain is None:
                vertex = np.conj(overlap)
            else:
                vertex = 0.5 * (w * s1 * b1 + np.conj(w) * s2 * np.conj(b2))
            diff = ea - eb
            df = expit((mu - ea) / temp) - expit((mu - eb) / temp)
            if omega == 0:
                close = np.abs(diff) < 1e-7
                mid = expit((mu - (ea + eb) / 2) / temp)
                ratio = np.where(close, -mid * (1 - mid) / temp,
                                 df / np.where(close, 1.0, diff))
            else:
                ratio = df / (1j * omega + diff)
            total += ratio * overlap * vertex
    return np.array([total[in_valley_k].sum(),
                     total[~in_valley_k].sum()]) / len(zone)


shears = [np.diag([0.5, -0.5]), np.array([[0, 0.5], [0.5, 0]])]
static_left, dynamic_left, valley_size, continuity = [], [], [], []
for scale in (1.0, 0.5):
    q = 0.1 * scale * np.array([np.cos(0.3), np.sin(0.3)])
    mu, temp, omega = 0.2 * scale, 0.02 * scale, 0.1 * scale
    nn0 = lattice_response(q, mu, temp, 0)
    nv0 = np.array([lattice_response(q, mu, temp, 0, u) for u in shears])
    static_left.append(np.linalg.norm(nv0.sum(axis=1)) / abs(nn0.sum()))
    nn = lattice_response(q, mu, temp, omega)
    nv = np.array([lattice_response(q, mu, temp, omega, u) for u in shears])
    dynamic_left.append(np.linalg.norm(nv.sum(axis=1)) / abs(nn.sum()))
    valley_size.append(np.linalg.norm(nv[:, 0]) / abs(nn[0]))
    continuity.append(omega / (1.5 * np.linalg.norm(q)))
assert static_left[0] < 0.1 and dynamic_left[0] < 0.1
assert static_left[1] < 0.7 * static_left[0] + 1e-6
assert dynamic_left[1] < 0.7 * dynamic_left[0] + 1e-6
assert abs(valley_size[0] / continuity[0] - 1) < 0.10
assert abs(valley_size[1] / continuity[1] - 1) < 0.05


# ---------- static polarizability of the cones, kF = v = 1 ------------------
def polarizability(q, temp=0.03):
    """Both bands, elliptic coordinates; in units of the density of states."""
    m = np.linspace(0, 14, 1401)[:, None]
    weight = np.full_like(m, 0.01)
    weight[0] = weight[-1] = 0.005
    nu = (np.arange(400) + 0.5)[None, :] * 2 * np.pi / 400
    ka = q * (np.cosh(m) + np.cos(nu)) / 2
    kb = q * (np.cosh(m) - np.cos(nu)) / 2
    ca, cb = expit((1 - ka) / temp), expit((1 - kb) / temp)
    va, vb = expit((1 + ka) / temp), expit((1 + kb) / temp)
    intra = np.sinh(m)**2 * (cb - ca + va - vb) / (ka - kb)
    inter = np.sin(nu)**2 * (va - cb + vb - ca) / (ka + kb)
    integral = (weight * (intra + inter)).sum() * 2 * np.pi / 400
    return 4 / (4 * np.pi**2) * q**2 / 4 * integral / (2 / np.pi)


pol_values = {q: polarizability(q) for q in (0.5, 1.0, 1.5, 3.0)}
assert all(abs(pol_values[q] - 1) < 1e-3 for q in (0.5, 1.0, 1.5))
assert pol_values[3.0] > 1.1


# ---------- rigid-shift resistivity formula ---------------------------------
def form_factor(x, coupling, al):
    if coupling == "gauge":
        return 1.0 + 0 * x
    return (1 - x**2) * (x / (x + 2 * al))**2 if al > 0 else 1 - x**2


def angular_integral(coupling, zmax, al=alpha):
    """zmax = T_BG/T."""
    def integrand(u):
        x = np.sin(u)
        half = zmax * x / 2
        freeze = (half / np.sinh(half))**2 if half > 1e-8 else 1.0
        return x**2 * form_factor(x, coupling, al) * freeze
    top = np.pi / 2 if zmax <= 60 else np.arcsin(60 / zmax)
    return 4 / np.pi * quad(integrand, 0, top, epsabs=0, epsrel=1e-9,
                            limit=200)[0]


def rigid_resistivity(coupling, n, temp, al=alpha, snd=sound):
    strength = g_gauge if coupling == "gauge" else d_scalar
    zmax = 2 * snd * np.sqrt(np.pi * n) / temp
    return (np.pi * strength**2 * temp / (speed**2 * mass_density * snd**2)
            * angular_integral(coupling, zmax, al))


def golden_rule_resistivity(coupling, n, temp, al, snd):
    """Explicit sums over final states, then the conductivity integral."""
    kf = np.sqrt(np.pi * n)
    width = 0.01 * speed * kf
    theta = (np.arange(720) + 0.5)[None, :] * 2 * np.pi / 720
    u = np.linspace(-6, 6, 49)[:, None]
    phi, du = 0.4, 0.25
    xs = np.linspace(-14, 14, 57)
    sigma = 0.0
    for x in xs:
        k = kf + x * temp / speed
        kp = k + u * width / speed
        delta = np.exp(-u**2 / 2) / (np.sqrt(2 * np.pi) * width)
        qx = kp * np.cos(phi + theta) - k * np.cos(phi)
        qy = kp * np.sin(phi + theta) - k * np.sin(phi)
        q, phi_q = np.hypot(qx, qy), np.arctan2(qy, qx)
        if coupling == "gauge":
            square = 0
            for w in (np.exp(2j * phi_q), 1j * np.exp(2j * phi_q)):
                el = 0.5 * (w * np.exp(1j * phi)
                            + np.conj(w) * np.exp(-1j * (phi + theta)))
                square = square + g_gauge**2 * np.abs(el)**2
        else:
            el = 0.5 * (1 + np.exp(1j * theta)) * q / (q + 4 * al * kf)
            square = d_scalar**2 * np.abs(el)**2
        freq = snd * q
        quanta = 1 / np.tanh(freq / (2 * temp))
        rate = (kp * delta * square * q**2 / (2 * mass_density * freq) * quanta
                * (1 - np.cos(theta))).sum()
        rate *= du * width / speed * (2 * np.pi / 720) / (2 * np.pi)
        minus_df = expit(x) * expit(-x)
        sigma += (4 * k / (2 * np.pi) * speed**2 / 2 / rate * minus_df
                  * (xs[1] - xs[0]) / speed)
    return 1 / sigma


golden_ratios = []
for coupling, al in (("gauge", alpha), ("scalar", 0.0), ("scalar", alpha)):
    direct = golden_rule_resistivity(coupling, 1e-4, 1e-4, al, 1e-4)
    formula = rigid_resistivity(coupling, 1e-4, 1e-4, al, 1e-4)
    golden_ratios.append(direct / formula)
assert max(abs(r - 1) for r in golden_ratios) < 0.02


# ---------- inelastic kinetic equation --------------------------------------
def solve_kinetic(coupling, zmax, al=alpha):
    """Energy-dependent shift of the Fermi line; x = (energy - mu)/T.

    Every jump between two energies of the window is kept with its reverse.
    Returns solved rho / rigid-shift rho, a lower bound on that ratio, and the
    rigid-shift rate of this kernel divided by that of the angular integral.
    """
    cells = max(20, int(np.ceil(zmax / 0.1)))
    h = zmax / cells
    half = int(15 / h)
    x = np.arange(-half, half + 1) * h
    rows = np.arange(len(x))
    empty = expit(x)
    matrix = np.zeros((len(x), len(x)))
    least_loss = np.zeros(len(x))
    for i in range(1, min(cells, 2 * half) + 1):
        z = i * h
        lo = 2 * np.arcsin((z - h / 2) / zmax)
        hi = 2 * np.arcsin(min(1.0, (z + h / 2) / zmax))
        theta = lo + (hi - lo) * (np.arange(8) + 0.5) / 8
        w = form_factor(np.sin(theta / 2), coupling, al) * z * (hi - lo) / 8
        w_all, w_cos = w.sum(), (w * np.cos(theta)).sum()
        w_abs = (w * np.abs(np.cos(theta))).sum()
        bose = 1 / np.expm1(z)
        low, high = rows[:-i], rows[i:]
        absorb = bose * empty[high] / empty[low]
        emit = (bose + 1) * empty[low] / empty[high]
        matrix[low, low] += w_all * absorb
        matrix[high, high] += w_all * emit
        matrix[low, high] -= w_cos * absorb
        matrix[high, low] -= w_cos * emit
        least_loss[low] += (w_all - w_abs) * absorb
        least_loss[high] += (w_all - w_abs) * emit
    thermal = expit(x) * expit(-x) * h
    weighted = thermal[:, None] * matrix
    asymmetry = np.abs(weighted - weighted.T).max() / np.abs(weighted).max()
    assert asymmetry < 1e-10          # detailed balance
    norm = thermal.sum()
    rigid_rate = weighted.sum()
    shift = np.linalg.solve(matrix, np.ones(len(x)))
    ratio = norm**2 / (thermal @ shift) / rigid_rate
    floor = norm**2 / (thermal @ (1 / least_loss)) / rigid_rate
    kernel = rigid_rate / (2 * np.pi * angular_integral(coupling, zmax, al))
    return ratio, floor, kernel


z_list = (0.5, 2.0, 5.0, 10.0, 20.0, 100.0, 400.0)
kinetic = {(c, z): solve_kinetic(c, z)
           for c in ("gauge", "scalar") for z in z_list}
for key, (ratio, floor, kernel) in kinetic.items():
    assert abs(kernel - 1) < 0.01, (key, kernel)
    assert floor - 1e-4 < ratio < 1 + 1e-4, (key, floor, ratio)
for c in ("gauge", "scalar"):
    assert kinetic[c, 0.5][0] > 0.99, kinetic[c, 0.5]
    assert kinetic[c, 100.0][0] > 0.95, kinetic[c, 100.0]
    assert kinetic[c, 400.0][0] > 0.99, kinetic[c, 400.0]


def resistivity(coupling, n, temp, al=alpha):
    """Resistivity from the solved kinetic equation."""
    zmax = 2 * sound * np.sqrt(np.pi * n) / temp
    return (rigid_resistivity(coupling, n, temp, al)
            * solve_kinetic(coupling, zmax, al)[0])


def density_exponent(rho, coupling, n, temp, step=0.05):
    up = rho(coupling, n * np.exp(step), temp)
    down = rho(coupling, n * np.exp(-step), temp)
    return np.log(up / down) / (2 * step)


# Limits of the angular integral
high_gauge = angular_integral("gauge", 0.0)
high_bare = angular_integral("scalar", 0.0, 0.0)
high_screened = angular_integral("scalar", 0.0)
assert abs(high_gauge - 1) < 1e-7 and abs(high_bare - 0.25) < 1e-7
zcold = 2000.0
cold_gauge = angular_integral("gauge", zcold) * zcold**3
cold_scalar = angular_integral("scalar", zcold) * zcold**5
gauge_limit = 16 * np.pi**3 / 15
scalar_limit = 16 * np.pi**5 / (21 * alpha**2)
assert abs(cold_gauge / gauge_limit - 1) < 1e-3
assert abs(cold_scalar / scalar_limit - 1) < 1e-2
assert abs(density_exponent(rigid_resistivity, "gauge", 1e-3, 5e-7)
           + 1.5) < 0.01
assert abs(density_exponent(rigid_resistivity, "scalar", 1e-3, 5e-7)
           + 2.5) < 0.02

# ---------- printed numbers -------------------------------------------------
print("LATTICE TEST (bond length 1, hopping t=1, speed 1.5)")
print("case 1: mu=0.2 t, T=0.02 t, q=0.1, frequency 0.1 t; case 2: all halved")
for j in (0, 1):
    print(f"case {j+1}: net charge, shear/scalar, static: {static_left[j]:.5f}")
    print(f"case {j+1}: same at imaginary frequency: {dynamic_left[j]:.5f}")
    print(f"case {j+1}: one valley alone: {valley_size[j]:.4f}"
          f" (continuity: {continuity[j]:.4f})")
print(f"largest error of sin^2, cos^2 matrix elements: {worst_element:.1e}")
print("POLARIZABILITY / density of states, T = 0.03 E_F")
for q, value in pol_values.items():
    print(f"q/kF = {q:.1f}: {value:.5f}")
print("MODEL (atomic units)")
print(f"v={speed}, s={sound}, mass density={mass_density:.0f}, kappa={kappa}")
print(f"g={g_gauge} Eh, D={d_scalar} Eh, alpha={alpha:.2f}, s/v={sound/speed}")
print(f"1/epsilon at q=kF: {1/(1+4*alpha):.4f}, at 2kF: {1/(1+2*alpha):.4f}")
print("ANGULAR INTEGRAL I (rigid shift)")
print(f"high T: gauge {high_gauge:.4f}, scalar bare {high_bare:.4f},"
      f" screened {high_screened:.5f}")
print(f"screening lowers high-T scalar rho by factor"
      f" {high_bare/high_screened:.2f}")
print(f"low T: I_gauge (T_BG/T)^3 = {cold_gauge:.3f}, limit {gauge_limit:.3f}")
print(f"low T: I_scalar (T_BG/T)^5 = {cold_scalar:.2f},"
      f" limit {scalar_limit:.2f}")
print("golden rule / formula (gauge, bare, screened): "
      + ", ".join(f"{r:.4f}" for r in golden_ratios))
print("SOLVED KINETIC EQUATION / rigid-shift formula")
for z in z_list:
    print(f"T_BG/T={z:.1f}: gauge {kinetic['gauge', z][0]:.4f},"
          f" screened scalar {kinetic['scalar', z][0]:.4f}")
for temp, densities in ((1e-4, (1e-6, 1e-5, 1e-4, 1e-3)),
                        (1e-5, (1e-5, 1e-4, 1e-3))):
    print(f"SOLVED RESISTIVITY in ohm, T = {temp:.0e} Eh = {temp*kelvin:.2f} K")
    for n in densities:
        kf = np.sqrt(np.pi * n)
        rg = resistivity("gauge", n, temp)
        rb = resistivity("scalar", n, temp, 0.0)
        rs = resistivity("scalar", n, temp)
        print(f"n={n:.0e} a0^-2: E_F/T={speed*kf/temp:.1f},"
              f" T_BG/T={2*sound*kf/temp:.3f}")
        print(f"  gauge {rg*ohm:.3e}, scalar bare {rb*ohm:.3e},"
              f" screened {rs*ohm:.3e}")
        print(f"  gauge/screened {rg/rs:.1f}; exponents of n:"
              f" {density_exponent(resistivity, 'gauge', n, temp):.3f},"
              f" {density_exponent(resistivity, 'scalar', n, temp):.3f}")
print("all good")
```

Output:

```
LATTICE TEST (bond length 1, hopping t=1, speed 1.5)
case 1: mu=0.2 t, T=0.02 t, q=0.1, frequency 0.1 t; case 2: all halved
case 1: net charge, shear/scalar, static: 0.00644
case 1: same at imaginary frequency: 0.01752
case 1: one valley alone: 0.6567 (continuity: 0.6667)
case 2: net charge, shear/scalar, static: 0.00314
case 2: same at imaginary frequency: 0.00874
case 2: one valley alone: 0.6599 (continuity: 0.6667)
largest error of sin^2, cos^2 matrix elements: 5.3e-05
POLARIZABILITY / density of states, T = 0.03 E_F
q/kF = 0.5: 1.00000
q/kF = 1.0: 1.00000
q/kF = 1.5: 1.00000
q/kF = 3.0: 1.25901
MODEL (atomic units)
v=0.5, s=0.01, mass density=2000, kappa=2.0
g=0.1 Eh, D=0.2 Eh, alpha=1.00, s/v=0.02
1/epsilon at q=kF: 0.2000, at 2kF: 0.3333
ANGULAR INTEGRAL I (rigid shift)
high T: gauge 1.0000, scalar bare 0.2500, screened 0.01638
screening lowers high-T scalar rho by factor 15.27
low T: I_gauge (T_BG/T)^3 = 33.073, limit 33.073
low T: I_scalar (T_BG/T)^5 = 232.35, limit 233.16
golden rule / formula (gauge, bare, screened): 1.0002, 1.0001, 0.9994
SOLVED KINETIC EQUATION / rigid-shift formula
T_BG/T=0.5: gauge 0.9998, screened scalar 0.9999
T_BG/T=2.0: gauge 0.9556, screened scalar 0.9753
T_BG/T=5.0: gauge 0.7054, screened scalar 0.7949
T_BG/T=10.0: gauge 0.8059, screened scalar 0.7692
T_BG/T=20.0: gauge 0.9575, screened scalar 0.9027
T_BG/T=100.0: gauge 0.9984, screened scalar 0.9953
T_BG/T=400.0: gauge 0.9999, screened scalar 0.9997
SOLVED RESISTIVITY in ohm, T = 1e-04 Eh = 31.58 K
n=1e-06 a0^-2: E_F/T=8.9, T_BG/T=0.354
  gauge 2.561e-01, scalar bare 2.568e-01, screened 1.680e-02
  gauge/screened 15.2; exponents of n: -0.008, -0.006
n=1e-05 a0^-2: E_F/T=28.0, T_BG/T=1.121
  gauge 2.377e-01, scalar bare 2.446e-01, screened 1.584e-02
  gauge/screened 15.0; exponents of n: -0.086, -0.067
n=1e-04 a0^-2: E_F/T=88.6, T_BG/T=3.545
  gauge 1.023e-01, scalar bare 1.511e-01, screened 8.432e-03
  gauge/screened 12.1; exponents of n: -0.836, -0.654
n=1e-03 a0^-2: E_F/T=280.2, T_BG/T=11.210
  gauge 5.994e-03, scalar bare 1.906e-02, screened 4.858e-04
  gauge/screened 12.3; exponents of n: -1.482, -1.816
SOLVED RESISTIVITY in ohm, T = 1e-05 Eh = 3.16 K
n=1e-05 a0^-2: E_F/T=280.2, T_BG/T=11.210
  gauge 5.994e-04, scalar bare 1.906e-03, screened 4.858e-05
  gauge/screened 12.3; exponents of n: -1.482, -1.816
n=1e-04 a0^-2: E_F/T=886.2, T_BG/T=35.449
  gauge 1.914e-05, scalar bare 7.484e-05, screened 3.382e-07
  gauge/screened 56.6; exponents of n: -1.499, -2.358
n=1e-03 a0^-2: E_F/T=2802.5, T_BG/T=112.100
  gauge 6.059e-07, scalar bare 2.418e-06, screened 1.272e-09
  gauge/screened 476.2; exponents of n: -1.500, -2.464
all good
```
